# Why Particle-Strengthened Solders Can Show Large Apparent Creep Exponents: a numerical check

```python
"""Apparent creep exponent of a particle-strengthened solder.

Result under test: if rate = A*(s - s_th)**n, the log-log slope is
    n_app = d ln(rate)/d ln(s) = n*s/(s - s_th).
s: applied tensile stress, s_th: threshold stress, n: true exponent.
The threshold is that for pulling a dislocation off a particle's flat back face
(radius: half the width of that face):
    tau_th = (G*b/gap)*sqrt(1 - k**2),
G: shear modulus, b: Burgers vector, gap: clear distance between particles,
k: line tension on the particle face divided by that of the free line.
Line calculations use the gap as length unit and the free tension as force unit.
Material parameters are rough typical values for a tin-rich solder.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import solve_banded
from scipy.optimize import brentq

# ---------- inputs ----------
T = 373.0                # K
T_melt = 490.0           # K, rough
G = 15e9                 # Pa
b = 0.318e-9             # m
gap = 500e-9             # m
radius = 50e-9           # m
k = 0.9
n = 5.0
schmid = 0.5
s_ref = 15.0             # MPa
rate_ref = 1e-6          # 1/s at s_ref
Q = 60e3                 # J/mol
soft = 1.5e-3            # 1/K, -d ln G/dT
alpha = 0.05             # 1/MPa, power-law breakdown
attempts = 1e10 * 100.0  # attempt frequency (1/s) times waiting time (s)
D_lattice = 1e-18        # m2/s, order of magnitude
grain = 100e-6           # m
atom_volume = 2.7e-29    # m3


# ---------- bowed dislocation line, minimized numerically ----------
def bowed_energy(chord, pressure, cells=400):
    """Minimum of (line length - pressure*swept area) for a pinned line."""
    h = chord / cells
    x = np.linspace(0.0, chord, cells + 1)
    y = 0.5 * pressure * x * (chord - x)
    for _ in range(50):
        dy = np.diff(y)
        length = np.hypot(h, dy)
        grad = dy[:-1] / length[:-1] - dy[1:] / length[1:] - pressure * h
        stiff = h**2 / length**3
        band = np.zeros((3, cells - 1))
        band[0, 1:] = -stiff[1:-1]
        band[1] = stiff[:-1] + stiff[1:]
        band[2, :-1] = -stiff[1:-1]
        step = solve_banded((1, 1), band, -grad)
        y[1:-1] += step
        if np.max(np.abs(step)) < 1e-12:
            break
    else:
        raise RuntimeError("line shape did not converge")
    return np.sum(np.hypot(h, np.diff(y))) - pressure * h * np.sum(y[1:-1])


def numerical_threshold(tension_ratio, cells=400):
    """Stress over Orowan stress at which the contact edge starts to recede."""
    d = 1e-3

    def edge_force(ratio):
        p = 2.0 * ratio
        return ((bowed_energy(1 + d, p, cells) - bowed_energy(1 - d, p, cells))
                / (2 * d) - tension_ratio)
    return brentq(edge_force, 0.05, 0.9, xtol=1e-10)


for ratio_k in (0.7, 0.8, 0.9):
    assert abs(numerical_threshold(ratio_k) / np.sqrt(1 - ratio_k**2) - 1) < 1e-3
ratio_fine = numerical_threshold(k, 400)
ratio_coarse = numerical_threshold(k, 100)
assert abs(ratio_fine - ratio_coarse) < 1e-3

s_orowan = G * b / gap / schmid / 1e6
s_th = s_orowan * np.sqrt(1 - k**2)


# ---------- thermal detachment below the threshold ----------
def barrier(x):
    """Detachment energy at stress x*threshold, in units tension*gap.

    Both contact edges recede together; one edge alone has a lower barrier.
    """
    sine = x * np.sqrt(1 - k**2)
    end = min(radius / gap, 1 / x - 1)
    return 2 * quad(lambda u: np.sqrt(1 - (sine * (1 + u))**2) - k, 0, end)[0]


for x in (0.85, 0.95):
    p = 2 * x * np.sqrt(1 - k**2)
    path = [2 * bowed_energy(1 + u, p) - 2 * k * u
            for u in np.linspace(0, radius / gap, 101)]
    assert abs((max(path) - path[0]) / barrier(x) - 1) < 0.01

energy_unit = 0.5 * G * b**2 * gap / const.e
kT = const.k * T / const.e
reachable = kT * np.log(attempts)
x_blur = brentq(lambda x: energy_unit * barrier(x) - reachable, 0.8, 0.9999)


# ---------- creep law and its slopes ----------
def rate(s, threshold=s_th):
    return rate_ref * ((s - threshold) / (s_ref - s_th))**n


def log_slope(function, s, h=1e-4):
    up, down = function(s * np.exp(h)), function(s * np.exp(-h))
    return (np.log(up) - np.log(down)) / (2 * h)


def n_app(s, threshold=s_th):
    return n * s / (s - threshold)


stresses = (10.0, 12.0, 15.0, 18.0)
assert s_th < min(stresses) and max(stresses) < s_orowan
slopes = [log_slope(rate, s) for s in stresses]
for s, slope in zip(stresses, slopes):
    assert abs(slope / n_app(s) - 1) < 1e-5
assert np.all(np.diff(slopes) < 0)
assert abs(log_slope(rate, 1e5) - n) < 1e-3

# exponent from two end points of a test window
s1, s2 = stresses[0], stresses[-1]
window = np.log(rate(s2) / rate(s1)) / np.log(s2 / s1)
mean = quad(lambda u: n_app(np.exp(u)), np.log(s1), np.log(s2))[0] / np.log(s2 / s1)
assert abs(window / mean - 1) < 1e-8

# only m of the n powers feel the net stress
partial = {}
for m in (1, 3):
    partial[m] = log_slope(lambda s: s**(n - m) * (s - s_th)**m, s_ref)
    assert abs(partial[m] - (n + m * s_th / (s_ref - s_th))) < 1e-5


# ---------- diagnosis from discrete rates ----------
def diagnose(function):
    s = np.exp(np.arange(np.log(10.5), np.log(18.0), np.log(1.05)))
    local = np.diff(np.log(function(s))) / np.diff(np.log(s))
    middle = np.sqrt(s[1:] * s[:-1])
    gradient, intercept = np.polyfit(1 / middle, 1 / local, 1)
    return 1 / intercept, -gradient / intercept, local


n_found, th_found, _ = diagnose(rate)
assert abs(n_found / n - 1) < 0.03 and abs(th_found / s_th - 1) < 0.03
_, th_sinh, slopes_sinh = diagnose(lambda s: np.sinh(alpha * s)**n)
assert np.all(np.diff(slopes_sinh) > 0) and th_sinh < 0
slope_error = np.sqrt(2) * 0.05 / np.log(1.05)


# ---------- apparent activation energy, constant prefactor ----------
def log_rate_T(inverse_T, s, threshold_on):
    temp = 1 / inverse_T
    modulus = 1 - soft * (temp - T)          # relative to its value at T
    net = s / modulus - threshold_on * s_th
    return n * np.log(net) - Q / (const.R * temp)


def Q_apparent(threshold_on):
    d = 1e-4 / T
    return -const.R * (log_rate_T(1 / T + d, s_ref, threshold_on)
                       - log_rate_T(1 / T - d, s_ref, threshold_on)) / (2 * d)


Q_with, Q_without = Q_apparent(1), Q_apparent(0)
assert abs(Q_with - (Q + n_app(s_ref) * const.R * T**2 * soft)) < 1.0
assert abs(Q_without - (Q + n * const.R * T**2 * soft)) < 1.0


# ---------- neglected effects ----------
def diffusion_rate(s):
    return 10 * D_lattice * atom_volume * s * 1e6 / (const.k * T * grain**2)


def total_rate(s):
    return diffusion_rate(s) + rate_ref * (max(s - s_th, 0.0) / (s_ref - s_th))**n


for s in (s_th + 0.5, s_th + 1.0, s_ref):
    weighted = (n_app(s) * rate(s) + diffusion_rate(s)) / total_rate(s)
    assert abs(log_slope(total_rate, s) / weighted - 1) < 1e-4
s_equal = brentq(lambda s: rate(s) - diffusion_rate(s), s_th + 1e-6, s_ref)
grid = np.linspace(s_th + 0.05, s_ref, 3000)
total_slopes = np.array([log_slope(total_rate, s) for s in grid])
peak = int(np.argmax(total_slopes))
assert 0 < peak < len(grid) - 1

breakdown = {}
for s in (15.0, 18.0):
    breakdown[s] = log_slope(lambda q: np.sinh(alpha * (q - s_th))**n, s)
    z = alpha * (s - s_th)
    assert abs(breakdown[s] / (n_app(s) * z / np.tanh(z)) - 1) < 1e-5
log_tension = np.log(gap / b) / (4 * np.pi)

# ---------- output ----------
print(f"temperature: {T:.0f} K, over melting point: {T/T_melt:.2f}")
print(f"shear modulus: {G/1e9:.0f} GPa, Burgers vector: {b*1e9:.3f} nm")
print(f"clear gap: {gap*1e9:.0f} nm, particle radius: {radius*1e9:.0f} nm")
print(f"tension ratio k: {k}, true exponent n: {n:.0f}, Schmid factor: {schmid}")
print(f"reference rate: {rate_ref:.1e} 1/s at {s_ref:.0f} MPa")
print(f"Orowan stress, tensile: {s_orowan:.2f} MPa")
print(f"threshold/Orowan, formula: {np.sqrt(1-k**2):.5f}")
print(f"threshold/Orowan, line with 400 cells: {ratio_fine:.5f}")
print(f"shift from 100 to 400 cells: {ratio_fine-ratio_coarse:.1e}")
print(f"threshold stress, tensile: {s_th:.2f} MPa")
for s, slope in zip(stresses, slopes):
    print(f"{s:.0f} MPa: net {s-s_th:.2f} MPa, factor {s/(s-s_th):.2f}, "
          f"slope {slope:.2f}, rate {rate(s):.2e} 1/s")
print(f"+10% stress at 15 MPa: net stress +{10*s_ref/(s_ref-s_th):.1f} %")
print(f"  rate factor with threshold: {rate(1.1*s_ref)/rate(s_ref):.2f}")
print(f"  rate factor without threshold: {1.1**n:.2f}")
print(f"window exponent, {s1:.0f} to {s2:.0f} MPa: {window:.2f}")
print(f"slope at 15 MPa, 1 power on net stress: {partial[1]:.2f}")
print(f"slope at 15 MPa, 3 powers on net stress: {partial[3]:.2f}")
print(f"recovered n: {n_found:.2f}, threshold: {th_found:.2f} MPa")
print(f"sinh law, no threshold, alpha: {alpha} 1/MPa")
print(f"  slope rises from {slopes_sinh[0]:.2f} to {slopes_sinh[-1]:.2f}")
print(f"  false threshold from the line: {th_sinh:.1f} MPa")
print(f"slope error, 5% rate scatter and 5% stress step: {slope_error:.2f}")
print(f"true Q: {Q/1e3:.0f} kJ/mol, modulus softening: {soft:.1e} 1/K")
print(f"apparent Q at 15 MPa, with threshold: {Q_with/1e3:.1f} kJ/mol")
print(f"apparent Q at 15 MPa, no threshold: {Q_without/1e3:.1f} kJ/mol")
print(f"thermal energy: {kT:.4f} eV, attempts: {attempts:.0e}")
print(f"reachable barrier: {reachable:.2f} eV")
print(f"barrier at 0.95 of threshold, both edges receding together: {energy_unit*barrier(0.95):.2f} eV")
print(f"thermally lowered threshold, both edges receding together: {x_blur*s_th:.2f} MPa ({x_blur:.3f} of it)")
print(f"  slope at 15 MPa then: {n_app(s_ref, x_blur*s_th):.2f}")
print(f"line tension/(G b^2): 0.5 used, {log_tension:.3f} with logarithm")
print(f"  threshold with logarithm: {2*log_tension*s_th:.2f} MPa")
print(f"  slope at 15 MPa then: {n_app(s_ref, 2*log_tension*s_th):.2f}")
print(f"slope at 15 MPa, modulus -20%: {n_app(s_ref, 0.8*s_th):.2f}")
print(f"slope at 15 MPa, modulus +20%: {n_app(s_ref, 1.2*s_th):.2f}")
print(f"slope at 15 MPa, gap coarsened 10%: {n_app(s_ref, s_th/1.1):.2f}")
print(f"slope with breakdown, 15 MPa: {breakdown[15.0]:.2f}")
print(f"slope with breakdown, 18 MPa: {breakdown[18.0]:.2f}")
print(f"lattice diffusivity: {D_lattice:.0e} m2/s, grain: {grain*1e6:.0f} um")
print(f"atomic volume: {atom_volume*1e27:.3f} nm3")
print(f"diffusional rate at 15 MPa, lattice diffusion only: {diffusion_rate(s_ref):.1e} 1/s")
print(f"rates equal, lattice diffusion only, at: {s_equal:.2f} MPa")
print(f"largest total slope, lattice diffusion only: {total_slopes[peak]:.1f} at {grid[peak]:.2f} MPa")
print("all assertions hold")
```

Running it gives:

```
temperature: 373 K, over melting point: 0.76
shear modulus: 15 GPa, Burgers vector: 0.318 nm
clear gap: 500 nm, particle radius: 50 nm
tension ratio k: 0.9, true exponent n: 5, Schmid factor: 0.5
reference rate: 1.0e-06 1/s at 15 MPa
Orowan stress, tensile: 19.08 MPa
threshold/Orowan, formula: 0.43589
threshold/Orowan, line with 400 cells: 0.43589
shift from 100 to 400 cells: -2.2e-05
threshold stress, tensile: 8.32 MPa
10 MPa: net 1.68 MPa, factor 5.94, slope 29.70, rate 1.01e-09 1/s
12 MPa: net 3.68 MPa, factor 3.26, slope 16.29, rate 5.08e-08 1/s
15 MPa: net 6.68 MPa, factor 2.24, slope 11.22, rate 1.00e-06 1/s
18 MPa: net 9.68 MPa, factor 1.86, slope 9.29, rate 6.39e-06 1/s
+10% stress at 15 MPa: net stress +22.4 %
  rate factor with threshold: 2.75
  rate factor without threshold: 1.61
window exponent, 10 to 18 MPa: 14.88
slope at 15 MPa, 1 power on net stress: 6.24
slope at 15 MPa, 3 powers on net stress: 8.73
recovered n: 5.00, threshold: 8.32 MPa
sinh law, no threshold, alpha: 0.05 1/MPa
  slope rises from 5.47 to 6.22
  false threshold from the line: -4.7 MPa
slope error, 5% rate scatter and 5% stress step: 1.45
true Q: 60 kJ/mol, modulus softening: 1.5e-03 1/K
apparent Q at 15 MPa, with threshold: 79.5 kJ/mol
apparent Q at 15 MPa, no threshold: 68.7 kJ/mol
thermal energy: 0.0321 eV, attempts: 1e+12
reachable barrier: 0.89 eV
barrier at 0.95 of threshold, both edges receding together: 1.29 eV
thermally lowered threshold, both edges receding together: 7.97 MPa (0.958 of it)
  slope at 15 MPa then: 10.67
line tension/(G b^2): 0.5 used, 0.586 with logarithm
  threshold with logarithm: 9.74 MPa
  slope at 15 MPa then: 14.27
slope at 15 MPa, modulus -20%: 8.99
slope at 15 MPa, modulus +20%: 14.94
slope at 15 MPa, gap coarsened 10%: 10.08
slope with breakdown, 15 MPa: 11.64
slope with breakdown, 18 MPa: 10.01
lattice diffusivity: 1e-18 m2/s, grain: 100 um
atomic volume: 0.027 nm3
diffusional rate at 15 MPa, lattice diffusion only: 7.9e-11 1/s
rates equal, lattice diffusion only, at: 9.23 MPa
largest total slope, lattice diffusion only: 31.6 at 9.56 MPa
all assertions hold
```
